# Radiative recombination from the Milne relation

**Conventions.** An electron of mass $m$, speed $v$ and kinetic energy $E=mv^2/2$ is captured by a bare nucleus of charge $Z$ into the shell with principal quantum number $n$, and one photon of energy $h\nu$ is emitted. The electron is non-relativistic and the nucleus is infinitely heavy and at rest. Further symbols:

- $\alpha$ is the fine-structure constant, $a_0$ the Bohr radius and $\mathrm{Ry}=\alpha^2mc^2/2$ the Rydberg energy.
- $\chi_n=Z^2\,\mathrm{Ry}/n^2$ is the binding energy, so $h\nu=E+\chi_n$.
- $\eta^2=Z^2\,\mathrm{Ry}/E$ measures the Coulomb attraction against the kinetic energy.
- $g_n=2n^2$ counts the bound states including electron spin, and $g_+=1$ belongs to the bare nucleus. Nuclear spin is left out of both.
- $\sigma_n$ is the cross section for spontaneous capture, summed over the states of the shell and averaged over electron spin. $\sigma^{\rm ph}_n$ is the photoionisation cross section, averaged over the states of the shell.
- $K_n$ is the rate coefficient, the Maxwell average of $v\sigma_n$.

## Problem 1: the Milne relation

Use detailed balance in thermal equilibrium to express $\sigma_n$ through $\sigma^{\rm ph}_n$.

**Solution.** Let $N_n$, $N_+$ and $N_e$ be the densities of atoms in shell $n$, ions and electrons. The photon occupation number is $\bar n=1/(e^{h\nu/k_BT}-1)$, and the photon flux per unit frequency is $8\pi\nu^2\bar n/c^2$. Spontaneous and stimulated capture together carry the factor $1+\bar n$. Detailed balance equates the two rates in matching intervals $d\nu$ and $dv$:

$$N_n\,\sigma^{\rm ph}_n\,\frac{8\pi\nu^2}{c^2}\,\bar n\,d\nu=N_eN_+\,\sigma_n\,v f(v)\,(1+\bar n)\,dv .$$

Three relations turn this into a ratio of cross sections:

- The Planck occupation gives $\bar n/(1+\bar n)=e^{-h\nu/k_BT}$.
- The Saha equation for a non-degenerate gas gives
$$\frac{N_eN_+}{N_n}=\frac{2g_+}{g_n}\left(\frac{2\pi mk_BT}{h^2}\right)^{3/2}e^{-\chi_n/k_BT}.$$
- The Maxwell distribution is $f(v)=4\pi\left(\frac{m}{2\pi k_BT}\right)^{3/2}v^2e^{-mv^2/2k_BT}$.

Energy conservation gives $h\,d\nu=mv\,dv$ and makes the exponentials cancel. The two powers of $3/2$ multiply to $m^3/h^3$, so the temperature drops out:

$$\boxed{\;\sigma_n=\frac{g_n}{g_+}\,\frac{(h\nu)^2}{m^2c^2v^2}\,\sigma^{\rm ph}_n=\frac{g_n}{g_+}\,\frac{(h\nu)^2}{2mc^2E}\,\sigma^{\rm ph}_n\;}$$

The relation connects two properties of a single ion and electron. It therefore also holds outside equilibrium.

## Problem 2: the Kramers cross section

Kramers' photoionisation law, with the bound-free Gaunt factor set to one, reads

$$\sigma^{\rm ph}_n=\frac{64\pi}{3\sqrt3}\,\alpha a_0^2\,\frac{n}{Z^2}\left(\frac{\chi_n}{h\nu}\right)^3,\qquad h\nu\ge\chi_n .$$

Find $\sigma_n$ as a function of $n$ and $\eta$.

**Solution.** Insert the law and $g_n/g_+=2n^2$ into the Milne relation. Two powers of $h\nu$ cancel:

$$\sigma_n=\frac{64\pi}{3\sqrt3}\,\alpha a_0^2\,\frac{n^3}{Z^2}\,\frac{\chi_n^3}{mc^2\,E\,h\nu}
=\frac{64\pi}{3\sqrt3}\,\alpha a_0^2\,\frac{Z^4\,\mathrm{Ry}^3}{n^3\,mc^2\,E\,h\nu}.$$

Now use $\mathrm{Ry}/mc^2=\alpha^2/2$ and $h\nu=E(n^2+\eta^2)/n^2$:

$$\boxed{\;\sigma_n=C\,\frac{\eta^4}{n(n^2+\eta^2)},\qquad C=\frac{32\pi}{3\sqrt3}\,\alpha^3a_0^2\;}$$

The prefactor is $C=$ 2.11 × 10⁻²² $\mathrm{cm^2}$. The nuclear charge and the energy enter through $\eta$ alone.

## Problem 3: the sum over shells

Sum $\sigma_n$ over all $n\ge1$ and find how the sum grows for slow electrons, $\eta\to\infty$.

**Solution.** Partial fractions give

$$\frac{\eta^2}{n(n^2+\eta^2)}=\frac1n-\frac{n}{n^2+\eta^2}=\mathrm{Re}\left[\frac1n-\frac1{n+i\eta}\right].$$

The digamma function has the series $\psi(1+z)=-\gamma+\sum_{n\ge1}\left[\frac1n-\frac1{n+z}\right]$, where $\gamma$ is Euler's constant. With $z=i\eta$,

$$\sum_{n=1}^\infty\sigma_n=C\,\eta^2\left[\gamma+\mathrm{Re}\,\psi(1+i\eta)\right].$$

The expansion $\psi(1+z)=\ln z+\frac1{2z}-\frac1{12z^2}+O(z^{-4})$ has a purely imaginary second term at $z=i\eta$. Hence

$$\boxed{\;\sum_{n=1}^\infty\sigma_n=C\left[\eta^2(\ln\eta+\gamma)+\frac1{12}+O(\eta^{-2})\right]\;}$$

The leading growth is $\eta^2\ln\eta$. Each single shell with fixed $n$ grows as $\eta^2/n$, so the logarithm comes from adding up the shells.

## Problem 4: the rate coefficient and its scaling

Average $v\sigma_n$ over a Maxwell distribution at temperature $T$. Then sum over shells and show how the result scales with $Z$.

**Solution.** Set $u=E/k_BT$, $\lambda=Z^2\,\mathrm{Ry}/k_BT$ and $x_n=\lambda/n^2$, so that $\eta^2=\lambda/u$. The cross section becomes

$$\sigma_n=\frac{C\lambda^2}{n^3\,u\,(u+x_n)} .$$

The energy distribution is $\frac{2}{\sqrt\pi}\sqrt u\,e^{-u}du$ and the speed is $v=\sqrt{2k_BT/m}\,\sqrt u$. With the mean speed $\bar v=\sqrt{8k_BT/\pi m}$, the factor $u$ from these two cancels the $u$ in the denominator:

$$\boxed{\;K_n=C\bar v\,\frac{\lambda^2}{n^3}\int_0^\infty\frac{e^{-u}}{u+x_n}\,du=C\bar v\,\frac{\lambda^2}{n^3}\,e^{x_n}E_1(x_n)\;}$$

Here $E_1(x)=\int_x^\infty e^{-t}\,dt/t$. All terms are positive, so sum and integral may be exchanged. The result of Problem 3 then gives

$$K=\sum_{n=1}^\infty K_n=C\bar v\,\lambda\int_0^\infty e^{-u}\left[\gamma+\mathrm{Re}\,\psi\!\left(1+i\sqrt{\lambda/u}\right)\right]du .$$

For large $\lambda$, insert $\mathrm{Re}\,\psi(1+i\eta)=\ln\eta+\frac{1}{12\eta^2}+r(\eta)$. The product $\eta^4r(\eta)$ is continuous, tends to zero for $\eta\to0$ and stays bounded for $\eta\to\infty$. The remainder therefore contributes $O(\lambda^{-2})$ to the integral. With $\int_0^\infty e^{-u}\ln u\,du=-\gamma$,

$$K=C\bar v\,\lambda\left[\tfrac12\ln\lambda+\tfrac32\gamma+\frac1{12\lambda}+O(\lambda^{-2})\right].$$

For the scaling, write $K=C\,\bar v(T)\,F(\lambda)$. The parameter $\lambda$ depends on $Z$ and $T$ through $T/Z^2$, and $\bar v(T)=Z\,\bar v(T/Z^2)$. Therefore

$$\boxed{\;K(Z,T)=Z\,K(1,T/Z^2)\;}$$

The same argument holds for each $K_n$.

## Problem 5: hydrogen at 3000 K

The afterglow of a hydrogen process plasma is modelled as a uniform gas of protons and electrons with equal densities $N$. The electrons keep a Maxwell distribution at 3000 K, and the initial density is an assumed $N_0=$ 10¹⁰ $\mathrm{cm^{-3}}$. Radiative capture is the sole loss process in the model. The emitted photons leave the gas, so stimulated capture and photoionisation are absent. Find the rate coefficients and the time in which the electron density halves.

**Solution.** For $Z=1$ the thermal energy is $k_BT=$ 0.259 eV. This gives $\lambda=$ 52.6 and $\bar v=$ 3.40 × 10⁷ cm/s. An electron with $E=k_BT$ has $\eta^2=\lambda$, and its capture cross section into the ground shell is $\sigma_1=$ 1.09 × 10⁻²⁰ $\mathrm{cm^2}$.

The formulas of Problem 4 give the following rate coefficients:

| Shell | $K_n$ in $\mathrm{cm^3/s}$ | Share of $K$ in percent |
|---|---|---|
| $n=1$ | 3.70 × 10⁻¹³ | 34.5 |
| $n=2$ | 1.76 × 10⁻¹³ | 16.4 |
| $n=3$ | 1.09 × 10⁻¹³ | 10.2 |
| $n=4$ | 7.53 × 10⁻¹⁴ | 7.01 |
| $n\ge5$ | 3.44 × 10⁻¹³ | 32.0 |
| all | 1.07 × 10⁻¹² | 100 |

The total comes from the integral over the digamma function. The large-$\lambda$ formula without its $O(\lambda^{-2})$ term gives 1.07 × 10⁻¹² $\mathrm{cm^3/s}$.

Each capture removes one electron and one proton, so

$$\frac{dN}{dt}=-KN^2,\qquad N(t)=\frac{N_0}{1+KN_0t},\qquad t_{1/2}=\frac1{KN_0}.$$

For the assumed initial density the half-life is $t_{1/2}=$ 93.1 s. This time belongs to the model and scales as $1/N_0$.

By the scaling law, the same $K(1,T)$ fixes the coefficient for bare lithium nuclei at nine times the temperature, 27000 K. There the rate coefficient is three times $K(1,T)$, that is 3.22 × 10⁻¹² $\mathrm{cm^3/s}$.